# When vibronic coupling makes a nonpolar structure unstable: test program

```python
# Result under test: two electrons on the lower level of a two-orbital model
# have E(u) = K u^2/2 - 2 sqrt(D^2 + L^2 u^2), and the nonpolar structure u = 0
# is unstable exactly when K < 2 L^2 / D.
# u: polar displacement (nm); D: half the orbital gap (eV);
# L: vibronic coupling (eV/nm); K: bare lattice stiffness (eV/nm^2).
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar


def lower_level(u, D, L):
    """Lower eigenvalue of the two-orbital Hamiltonian, by diagonalization."""
    u = np.asarray(u, dtype=float)
    h = np.zeros(u.shape + (2, 2))
    h[..., 0, 0] = -D
    h[..., 1, 1] = D
    h[..., 0, 1] = L * u
    h[..., 1, 0] = L * u
    return np.linalg.eigvalsh(h)[..., 0]


def energy(u, K, D, L):
    return K * np.asarray(u)**2 / 2 + 2 * lower_level(u, D, L)


def curvature(func, at=0.0, step=1e-4):
    return (func(at + step) - 2 * func(at) + func(at - step)) / step**2


def polar_minimum(func, upper):
    """Displacement and depth of the minimum at positive displacement."""
    res = minimize_scalar(func, bounds=(0, upper), method="bounded",
                          options={"xatol": 1e-11})
    return res.x, func(0.0) - res.fun


# Symbolic expansion of the diagonalized energy about the nonpolar structure
us, Ds, Ls, Ks = sp.symbols("u D L K", positive=True)
roots = sp.Matrix([[-Ds, Ls * us], [Ls * us, Ds]]).eigenvals()
low = [r for r in roots if sp.simplify(r.subs(us, 0) + Ds) == 0]
assert len(low) == 1
Es = Ks * us**2 / 2 + 2 * low[0]
assert sp.simplify(sp.diff(Es, us, 2).subs(us, 0) - (Ks - 2*Ls**2/Ds)) == 0
assert sp.simplify(sp.diff(Es, us, 4).subs(us, 0) / 24
                   - Ls**4 / (4 * Ds**3)) == 0

# Global scan on both sides of the threshold and exactly on it
rng = np.random.default_rng(4)
for _ in range(12):
    Dr, Lr = rng.uniform(0.3, 3.0), rng.uniform(5.0, 100.0)
    scan = np.linspace(0.02, 4.0, 800) * Dr / Lr
    for ratio in (0.5, 0.9, 0.99, 1.0, 1.01, 1.5):
        Kr = ratio * 2 * Lr**2 / Dr
        change = energy(scan, Kr, Dr, Lr) - energy(0.0, Kr, Dr, Lr)
        assert (change.min() < 0) == (ratio < 1)

# An electron on a line (hbar = m = 1): fixed outer wells, movable centre well.
# Tests parity selection and which terms belong to the bare stiffness.
x = np.linspace(-8, 8, 401)
dx = x[1] - x[0]
kinetic = (np.diag(np.full(401, 1 / dx**2))
           - np.diag(np.full(400, 0.5 / dx**2), 1)
           - np.diag(np.full(400, 0.5 / dx**2), -1))


def line_hamiltonian(shift):
    v = -2 * (np.exp(-(x - 2)**2) + np.exp(-(x + 2)**2) + np.exp(-(x-shift)**2))
    return kinetic + np.diag(v)


ev, vec = np.linalg.eigh(line_hamiltonian(0.0))
first = -4 * x * np.exp(-x**2)
second = -2 * (4 * x**2 - 2) * np.exp(-x**2)
couplings = vec.T @ (first * vec[:, 0])
assert abs(couplings[0]) < 1e-9 and abs(vec[:, 1] @ (first * vec[:, 1])) < 1e-9
assert abs(couplings[1]) > 1e-2
softening = 4 * couplings[1:]**2 / (ev[1:] - ev[0])
direct = curvature(lambda s: 2 * np.linalg.eigvalsh(line_hamiltonian(s))[0],
                   step=0.01)
from_terms = 2 * vec[:, 0] @ (second * vec[:, 0]) - softening.sum()
assert abs(direct - from_terms) < 2e-3 * max(1, abs(from_terms))
first_share = softening[0] / softening.sum()

# Worked example: round parameters
D, L, K = 1.5, 50.0, 3000.0
mass_u, volume, charge, eps_inf, rho = 24.0, 0.064, 7.0, 5.0, 0.03
K_crit = 2 * L**2 / D
f = K_crit / K
u0 = D / L * np.sqrt(f**2 - 1)
depth = D * (f - 1)**2 / f
K_well = K * (1 - 1 / f**2)


def e_model(u):
    return energy(u, K, D, L)


u_num, depth_num = polar_minimum(e_model, 0.09)
assert abs(u_num / u0 - 1) < 1e-5 and abs(depth_num / depth - 1) < 1e-8
assert abs(curvature(e_model) - (K - K_crit)) < 0.05
assert abs(curvature(e_model, u0) - K_well) < 0.05

# Eigenvector: admixture of the upper orbital and its saturation
orb = np.linalg.eigh(np.array([[-D, L * u0], [L * u0, D]]))[1][:, 0]
weight = orb[1]**2
saturation = abs(2 * orb[0] * orb[1]) / (L * u0 / D)
assert abs(weight - (1 - 1 / f) / 2) < 1e-12
assert abs(saturation - 1 / f) < 1e-12


# Two-electron singlets: both low, one in each, both high; s shifts the middle
def two_electron(u, s=0.0):
    c = np.sqrt(2) * L * u
    return np.linalg.eigh(np.array([[-2*D, c, 0], [c, s, c], [0, c, 2*D]]))


for u in (0.0, 0.004, 0.015, 0.05):
    assert abs(two_electron(u)[0][0] - 2 * lower_level(u, D, L)) < 1e-12


def softening_shifted(s):
    return -curvature(lambda u: two_electron(u, s)[0][0])


for s in (-0.5, 0.3, 0.8):
    assert abs(softening_shifted(s) / (4 * L**2 / (2 * D + s)) - 1) < 1e-4
s_crit = brentq(lambda s: K - softening_shifted(s), -0.5, 1.0)
assert abs(s_crit - (4 * L**2 / K - 2 * D)) < 1e-3

# Neglected: two equivalent orbital pairs with the same total softening
u_two, depth_two = polar_minimum(
    lambda u: K * u**2 / 2 + 4 * lower_level(u, D, L / np.sqrt(2)), 0.09)
assert abs(u_two / (np.sqrt(2) * u0) - 1) < 1e-5
assert abs(depth_two / (2 * depth) - 1) < 1e-7

# Neglected: half-gap spread evenly from D to D_top over the bands
D_top = 2.5
K_band = -curvature(lambda u: quad(lambda d: 2 * lower_level(u, d, L),
                                   D, D_top)[0] / (D_top - D), step=2e-4)
assert abs(K_band / (2 * L**2 * np.log(D_top / D) / (D_top - D)) - 1) < 1e-3


# Neglected: exponential short-range repulsion, same stiffness at u = 0
def e_stiff(u):
    return K * rho**2 * (np.cosh(u / rho) - 1) + 2 * lower_level(u, D, L)


assert abs(curvature(e_stiff) - (K - K_crit)) < 0.1
u_stiff, depth_stiff = polar_minimum(e_stiff, 0.09)

# Polarization, and stiffness added by an unscreened depolarizing field
pol = charge * const.e * u0 * 1e-9 / (volume * 1e-27)
K_depol = (charge**2 * const.e
           / (const.epsilon_0 * eps_inf * volume * 1e-27) * 1e-18)
depol_energy = pol**2 * volume * 1e-27 / (2 * const.epsilon_0 * eps_inf) / const.e
assert abs(K_depol * u0**2 / 2 / depol_energy - 1) < 1e-10

# Neglected: quantum motion of the nuclei
mass = mass_u * const.atomic_mass
kin = const.hbar**2 / (2 * mass) / const.e * 1e18


def nuclear_levels(potential, cells=1, points=2401):
    """Two lowest levels of a number of cells displaced in step (eV)."""
    g = np.linspace(-0.06, 0.06, points)
    t = kin / cells / (g[1] - g[0])**2
    return eigh_tridiagonal(2 * t + cells * potential(g), np.full(points-1, -t),
                            eigvals_only=True, select="i", select_range=(0, 1))


def quantum(stiffness):
    return np.sqrt(2 * kin * stiffness)


def e_from_top(u):
    return e_model(u) - e_model(0.0)


harmonic = nuclear_levels(lambda g: K * g**2 / 2)
assert abs(harmonic[0] / (quantum(K) / 2) - 1) < 1e-3
one = nuclear_levels(e_from_top)
four = nuclear_levels(e_from_top, 4)
coarse = nuclear_levels(e_from_top, 4, 1601)
assert abs((coarse[1] - coarse[0]) / (four[1] - four[0]) - 1) < 1e-2
assert four[1] - four[0] < one[1] - one[0]

# Neglected: energy of the electrons' dependence on moving nuclei, at u = 0
step = 1e-5
plus, minus = two_electron(step)[1][:, 0], two_electron(-step)[1][:, 0]
plus, minus = plus * np.sign(plus[0]), minus * np.sign(minus[0])
gradient_norm = np.sum(((plus - minus) / (2 * step))**2)
assert abs(gradient_norm / (L**2 / (2 * D**2)) - 1) < 1e-4
diagonal_correction = kin * gradient_norm
kT = const.k * 300 / const.e

print(f"Half-gap D = {D:.2f} eV, gap 2D = {2*D:.2f} eV")
print(f"Coupling L = {L:.1f} eV/nm")
print(f"Bare stiffness K = {K:.0f} eV/nm^2")
print(f"Threshold 2L^2/D = {K_crit:.1f} eV/nm^2")
print(f"Ratio f = 2L^2/(KD) = {f:.4f}")
print(f"Net curvature at u=0 = {curvature(e_model):.1f} eV/nm^2")
K_hi = 3400.0
net_hi = curvature(lambda u: energy(u, K_hi, D, L))
print(f"Net curvature for K={K_hi:.0f} = {net_hi:.1f} eV/nm^2")
print(f"Half-gap at which instability ends = {2*L**2/K:.4f} eV")
print(f"Quartic coefficient = {L**4/(4*D**3):.4g} eV/nm^4")
for u in (0.005, 0.010, 0.015, 0.020, 0.025):
    print(f"E(u)-E(0) at u={u:.3f} nm = {1e3*e_from_top(u):.2f} meV")
print(f"Polar displacement u0 = {u0:.5f} nm")
print(f"Level S at u0 = {-lower_level(u0, D, L):.4f} eV")
print(f"Elastic cost at u0 = {1e3*K*u0**2/2:.2f} meV")
print(f"Electronic gain at u0 = {-2e3*(lower_level(u0, D, L)+D):.2f} meV")
print(f"Well depth = {1e3*depth:.2f} meV per cell")
print(f"Curvature in the well = {K_well:.1f} eV/nm^2")
print(f"Upper-orbital weight at u0 = {weight:.4f}")
print(f"Mixing per displacement, u0 vs 0 = {saturation:.4f}")
print(f"Cell volume = {volume:.3f} nm^3, charge = {charge:.1f} e")
print(f"Polarization = {100*pol:.1f} uC/cm2")
print(f"Line model: first-state softening share = {first_share:.3f}")
print(f"Two pairs: u0 = {u_two:.5f} nm, depth = {1e3*depth_two:.2f} meV")
print(f"Half-gap spread {D:.1f}-{D_top:.1f} eV: threshold {K_band:.0f} eV/nm^2")
print(f"Singlet shift that ends instability = {s_crit:.3f} eV")
print(f"Repulsion range = {rho:.3f} nm")
print(f"With repulsion: u0 = {u_stiff:.5f} nm")
print(f"With repulsion: depth = {1e3*depth_stiff:.2f} meV")
print(f"Electronic dielectric constant = {eps_inf:.1f}")
print(f"Depolarizing stiffness = {K_depol:.0f} eV/nm^2")
print(f"Depolarizing energy at u0 = {1e3*depol_energy:.0f} meV per cell")
print(f"Moving mass = {mass_u:.1f} u")
print(f"Bare vibration quantum = {1e3*quantum(K):.1f} meV")
print(f"Bare quantum / gap = {quantum(K)/(2*D):.4f}")
print(f"Vibration quantum in well = {1e3*quantum(K_well):.1f} meV")
print(f"One cell: ground level from barrier top = {1e3*one[0]:.2f} meV")
print(f"One cell: lowest splitting = {1e3*(one[1]-one[0]):.2f} meV")
print(f"Four cells: ground level from top = {1e3*four[0]:.2f} meV")
print(f"Four cells: lowest splitting = {1e6*(four[1]-four[0]):.3f} ueV")
print(f"Moving-nuclei correction at u=0 = {1e3*diagonal_correction:.3f} meV")
print(f"Thermal energy at 300 K = {1e3*kT:.2f} meV")
print("verified")
```

Printed output:

```
Half-gap D = 1.50 eV, gap 2D = 3.00 eV
Coupling L = 50.0 eV/nm
Bare stiffness K = 3000 eV/nm^2
Threshold 2L^2/D = 3333.3 eV/nm^2
Ratio f = 2L^2/(KD) = 1.1111
Net curvature at u=0 = -333.3 eV/nm^2
Net curvature for K=3400 = 66.7 eV/nm^2
Half-gap at which instability ends = 1.6667 eV
Quartic coefficient = 4.63e+05 eV/nm^4
E(u)-E(0) at u=0.005 nm = -3.88 meV
E(u)-E(0) at u=0.010 nm = -12.28 meV
E(u)-E(0) at u=0.015 nm = -16.60 meV
E(u)-E(0) at u=0.020 nm = -5.55 meV
E(u)-E(0) at u=0.025 nm = 32.38 meV
Polar displacement u0 = 0.01453 nm
Level S at u0 = 1.6667 eV
Elastic cost at u0 = 316.67 meV
Electronic gain at u0 = 333.33 meV
Well depth = 16.67 meV per cell
Curvature in the well = 570.0 eV/nm^2
Upper-orbital weight at u0 = 0.0500
Mixing per displacement, u0 vs 0 = 0.9000
Cell volume = 0.064 nm^3, charge = 7.0 e
Polarization = 25.5 uC/cm2
Line model: first-state softening share = 0.715
Two pairs: u0 = 0.02055 nm, depth = 33.33 meV
Half-gap spread 1.5-2.5 eV: threshold 2554 eV/nm^2
Singlet shift that ends instability = 0.333 eV
Repulsion range = 0.030 nm
With repulsion: u0 = 0.01229 nm
With repulsion: depth = 12.23 meV
Electronic dielectric constant = 5.0
Depolarizing stiffness = 2771 eV/nm^2
Depolarizing energy at u0 = 292 meV per cell
Moving mass = 24.0 u
Bare vibration quantum = 72.3 meV
Bare quantum / gap = 0.0241
Vibration quantum in well = 31.5 meV
One cell: ground level from barrier top = -5.50 meV
One cell: lowest splitting = 5.30 meV
Four cells: ground level from top = -51.41 meV
Four cells: lowest splitting = 5.723 ueV
Moving-nuclei correction at u=0 = 0.484 meV
Thermal energy at 300 K = 25.85 meV
verified
```
